\section*{Maxwell Garnett Permittivity of Aligned Spheroids and Its Capacitor Limits}

\section*{The problem}

A dielectric film consists of a matrix of relative permittivity $\epsilon_m$ containing aligned spheroids of relative permittivity $\epsilon_i$ and total volume fraction $f$. Each spheroid has semi-axis $c$ along the applied field, which defines $z$, and semi-axis $a$ in both transverse directions. Both permittivities are real, positive and isotropic, the interfaces are sharp and carry no free charge, and the field varies slowly enough for electrostatics to hold. We write $\Delta=\epsilon_i-\epsilon_m$ and $q=c/a$. The effective permittivity $\epsilon$ is defined by the volume averages $\langle D_z\rangle=\epsilon_0\epsilon\langle E_z\rangle$.

\section*{(a) A harmonic function fitted to the spheroid}

\textbf{Question.} Outside the spheroid, let $\lambda$ be the larger root of
\begin{equation}
\frac{x^2+y^2}{a^2+\lambda}+\frac{z^2}{c^2+\lambda}=1 ,
\label{conf}
\end{equation}
so that $\lambda=0$ is its surface. Find a function $N(\lambda)$, vanishing at infinity, for which $zN(\lambda)$ satisfies Laplace's equation.

\textbf{Solution.} Write $p_x=p_y=a^2+\lambda$, $p_z=c^2+\lambda$, and define
\[
G=\sum_i\frac{x_i^2}{p_i^2},\qquad H=\sum_i\frac{x_i^2}{p_i^3},\qquad S=\sum_i\frac1{p_i}.
\]
Differentiating (\ref{conf}) with respect to $x_i$ gives
\begin{equation}
G\,\partial_i\lambda=\frac{2x_i}{p_i},\qquad |\nabla\lambda|^2=\frac{4}{G^2}\sum_i\frac{x_i^2}{p_i^2}=\frac4G .
\label{grad}
\end{equation}
Differentiate the first relation again and sum over $i$:
\[
\nabla G\cdot\nabla\lambda+G\nabla^2\lambda
=2S-2\sum_i\frac{x_i\partial_i\lambda}{p_i^2}=2S-\frac{4H}{G}.
\]
Since $\partial_iG=2x_i/p_i^2-2H\partial_i\lambda$, we also have
\[
\nabla G\cdot\nabla\lambda=\frac{4H}{G}-\frac{8H}{G}=-\frac{4H}{G}.
\]
The terms in $H$ cancel, leaving $\nabla^2\lambda=2S/G$. Therefore
\begin{align*}
\nabla^2(zN)&=2N'\partial_z\lambda+z\left(N''|\nabla\lambda|^2+N'\nabla^2\lambda\right)\\
&=\frac{4z}{G}\left[N''+N'\left(\frac1{p_z}+\frac S2\right)\right]\\
&=\frac{4z}{G}\left[N''+N'\left(\frac{3}{2(c^2+\lambda)}+\frac1{a^2+\lambda}\right)\right].
\end{align*}
The bracket vanishes if $N'\propto(c^2+\lambda)^{-3/2}(a^2+\lambda)^{-1}$. We choose the constant so that
\begin{equation}
N(\lambda)=\frac{a^2c}{2}\int_\lambda^\infty\frac{ds}{(s+c^2)^{3/2}(s+a^2)} .
\label{N}
\end{equation}
Far away $\lambda\approx r^2$ and $N\approx a^2c/(3r^3)$, so $zN$ becomes a dipole potential.

\section*{(b) The field inside one spheroid}

\textbf{Question.} The spheroid is placed in matrix material carrying a uniform field $E_m$. Find the field inside it.

\textbf{Solution.} Try a uniform inner field and a dipole-like outer correction:
\[
\phi_{\rm in}=-E_{\rm in}z,\qquad \phi_{\rm out}=-E_mz[1-BN(\lambda)] .
\]
Both are harmonic, and $\phi_{\rm out}$ has the required behaviour at infinity. Define the depolarisation factor $L=N(0)$. Continuity of potential at $\lambda=0$ requires
\begin{equation}
E_{\rm in}=E_m(1-BL).
\label{pot}
\end{equation}
For the normal displacement we need $z\,\partial_nN$ at the surface. From (\ref{grad}), the outward normal has $n_z=(z/c^2)/\sqrt G$ and $\partial_n\lambda=2/\sqrt G$. From (\ref{N}), $N'(0)=-1/(2c^2)$. Thus
\[
z\,\partial_nN=-\frac{z}{2c^2}\frac2{\sqrt G}=-n_z ,
\]
and the outer normal field is
\[
-\partial_n\phi_{\rm out}=E_m[n_z(1-BL)-Bz\,\partial_nN]=E_mn_z(1-BL+B).
\]
Equating $\epsilon_iE_{\rm in}n_z$ to $\epsilon_m$ times this field gives $\epsilon_i(1-BL)=\epsilon_m(1-BL+B)$, hence
\begin{equation}
B=\frac{\Delta}{\epsilon_m+L\Delta},\qquad
K\equiv\frac{E_{\rm in}}{E_m}=\frac{\epsilon_m}{\epsilon_m+L\Delta}.
\label{K}
\end{equation}
All conditions hold at every surface point, so by uniqueness this is the solution. Rearranged, it reads $E_{\rm in}=E_m-L\Delta E_{\rm in}/\epsilon_m$: the surface charge opposes the applied field when $\Delta>0$, with a strength set by $L$.

\section*{(c) How shape determines $L$}

\textbf{Question.} Evaluate $L$ and find its values for very flat and very elongated spheroids.

\textbf{Solution.} In $N(0)$ substitute $s+c^2=c^2/u^2$. Then $ds=-2c^2u^{-3}du$ and $s+a^2=[c^2+(a^2-c^2)u^2]/u^2$. The powers of $u$ and $c$ combine to
\begin{equation}
L=\int_0^1\frac{u^2\,du}{q^2+(1-q^2)u^2}
 =\int_0^1\frac{u^2\,du}{u^2+q^2(1-u^2)} .
\label{Lint}
\end{equation}
The integrand lies between 0 and 1 and falls as $q$ rises. Hence a finite spheroid has $0<L<1$, with $L=1/3$ for a sphere, $L\to1$ for $q\to0$, and $L\to0$ for $q\to\infty$.

For $q<1$, write $u^2$ as $\{[q^2+(1-q^2)u^2]-q^2\}/(1-q^2)$ and integrate:
\begin{equation}
L=\frac1{1-q^2}\left[1-\frac{q\arccos q}{\sqrt{1-q^2}}\right]\qquad(q<1).
\end{equation}
The same division for $q>1$ gives
\begin{equation}
L=\frac1{q^2-1}\left[\frac{q\,\mathrm{arcosh}\,q}{\sqrt{q^2-1}}-1\right]\qquad(q>1).
\end{equation}
Since $\arccos q\approx\pi/2-q$ for small $q$ and $\mathrm{arcosh}\,q\approx\ln2q$ for large $q$, the leading forms are
\begin{equation}
L\approx1-\frac{\pi q}{2}\quad(q\ll1),\qquad
L\approx\frac{\ln(2q)-1}{q^2}\quad(q\gg1).
\end{equation}

\section*{(d) From one spheroid to the composite}

\textbf{Question.} Assume that each inclusion responds as if it were alone in the mean matrix field. Find $\epsilon$.

\textbf{Solution.} This is the mean-field step. It replaces the varying field around each spheroid by the average $E_m$ over the matrix. Averages over the two materials then give
\begin{align*}
\langle E_z\rangle&=[fK+1-f]E_m,\\
\langle D_z\rangle/\epsilon_0&=[f\epsilon_iK+(1-f)\epsilon_m]E_m .
\end{align*}
Divide, insert $K$, and multiply numerator and denominator by $\epsilon_m+L\Delta$:
\[
\epsilon=\epsilon_m\frac{f\epsilon_i+(1-f)(\epsilon_m+L\Delta)}
{f\epsilon_m+(1-f)(\epsilon_m+L\Delta)}
=\epsilon_m\frac{\epsilon_m+f\Delta+(1-f)L\Delta}{\epsilon_m+(1-f)L\Delta}.
\]
Separating the term $f\Delta$ yields the Maxwell Garnett permittivity
\begin{equation}
\boxed{\;\epsilon=\epsilon_m+\frac{f\epsilon_m\Delta}{\epsilon_m+(1-f)L\Delta}\;}
\label{MG}
\end{equation}

\section*{(e) The hidden assumption about arrangement}

\textbf{Question.} What does (\ref{MG}) assume about the positions of the spheroids?

\textbf{Solution.} Consider a large region of composite, itself a spheroid with depolarisation factor $L'$, embedded in matrix with field $E_0$. As a uniform body it has mean inner field $\epsilon_mE_0/[\epsilon_m+L'(\epsilon-\epsilon_m)]$. Its polarisation in excess of the matrix is $\epsilon_0(\epsilon-\epsilon_m)$ times this field. If the fields of the other inclusions in the region cancel on average at a given inclusion, that inclusion sees $E_0$, and (\ref{K}) gives the same excess polarisation a second way:
\begin{equation}
\frac{\epsilon-\epsilon_m}{\epsilon_m+L'(\epsilon-\epsilon_m)}=f\beta,\qquad
\beta=\frac{\Delta}{\epsilon_m+L\Delta}.
\end{equation}
Solving, $\epsilon=\epsilon_m+f\beta\epsilon_m/(1-L'f\beta)$. Multiplying through by $\epsilon_m+L\Delta$ makes the denominator $\epsilon_m+(L-L'f)\Delta$, which agrees with (\ref{MG}) when $L'=L$. For agreement, the region, often called the Lorentz cavity, must have the shape of the inclusions.

Weak contrast shows what this means for the arrangement. Let $\chi$ be 1 in the inclusions and 0 elsewhere, with Fourier amplitudes $\chi_{\mathbf k}$. To first order in $\Delta$, the condition $\nabla\cdot\mathbf D=0$ and a curl-free field give, for $\mathbf k\ne0$,
\[
\mathbf E_{\mathbf k}=-\frac{\Delta}{\epsilon_m}\frac{\mathbf k\,k_z}{k^2}\chi_{\mathbf k}\langle E_z\rangle .
\]
Inserting this field in $\langle D_z\rangle$ gives, to second order,
\begin{equation}
\epsilon=\epsilon_m+f\Delta-\frac{\Delta^2}{\epsilon_m}\sum_{\mathbf k\ne0}|\chi_{\mathbf k}|^2\frac{k_z^2}{k^2},
\qquad \sum_{\mathbf k\ne0}|\chi_{\mathbf k}|^2=f-f^2 .
\label{weak}
\end{equation}
Suppose the spectrum depends on $\mathbf k$ only through $a^2k_\perp^2+c^2k_z^2$. Then $k_z\propto u/c$ and $k_\perp\propto\sqrt{1-u^2}/a$, with $u$ uniform between 0 and 1. The average of $k_z^2/k^2$ becomes the second integral in (\ref{Lint}), which is $L$. The last term is then $-f(1-f)L\Delta^2/\epsilon_m$, as in the expansion of (\ref{MG}). To this order, the formula holds when the structure is a statistically isotropic arrangement of spheres stretched along $z$ by the ratio $q$. A cubic lattice stretched by $q$ need not meet this condition, because its spectrum is not isotropic before the stretch.

\section*{(f) The two capacitor limits}

\textbf{Question.} Evaluate (\ref{MG}) at $L=1$ and $L=0$, compare with layered and columnar capacitors, and find how a finite spheroid approaches these values.

\textbf{Solution.} At $L=1$ the denominator is $\epsilon_m+(1-f)\Delta=f\epsilon_m+(1-f)\epsilon_i$. Adding the two terms of (\ref{MG}),
\begin{equation}
\epsilon(1)=\epsilon_m\frac{\epsilon_m+(1-f)\Delta+f\Delta}{f\epsilon_m+(1-f)\epsilon_i}
=\frac{\epsilon_m\epsilon_i}{f\epsilon_m+(1-f)\epsilon_i},
\end{equation}
or
\begin{equation}
\frac1{\epsilon(1)}=\frac f{\epsilon_i}+\frac{1-f}{\epsilon_m}.
\end{equation}
This is the series law. In layers normal to the field $D_z$ is common, the fields are $D_z/(\epsilon_0\epsilon_i)$ and $D_z/(\epsilon_0\epsilon_m)$, and their average gives the same expression.

At $L=0$ the denominator is $\epsilon_m$, so
\begin{equation}
\epsilon(0)=\epsilon_m+f\Delta=f\epsilon_i+(1-f)\epsilon_m .
\end{equation}
This is the parallel law. In columns that run from plate to plate $E_z$ is common and the displacements average. In both structures the field is uniform within each material, so the mean-field replacement in (d) introduces no error. The agreement is therefore exact for any $f$ and any positive permittivities.

Between the limits,
\begin{equation}
\frac{d\epsilon}{dL}=-\frac{f(1-f)\epsilon_m\Delta^2}{[\epsilon_m+(1-f)L\Delta]^2}\le0 ,
\end{equation}
whichever material has the larger permittivity. With $M=\epsilon_m+(1-f)L\Delta$, subtraction gives the distances from the limits:
\begin{equation}
\epsilon(0)-\epsilon=\frac{f(1-f)\Delta^2L}{M},\qquad
\frac{\epsilon-\epsilon(1)}{\epsilon(1)}=\frac{f(1-f)\Delta^2(1-L)}{\epsilon_iM}.
\label{gap}
\end{equation}
Needles of high permittivity approach the parallel law when $(1-f)L\Delta\ll\epsilon_m$, so a larger contrast demands a longer needle. Flat discs with $\epsilon_i\ll\epsilon_m$ are similarly demanding: when $(1-f)(1-L)\ll f$ and $(1-f)\epsilon_i\ll f\epsilon_m$, so that $M\approx f\epsilon_m$, the relative error is about $(1-f)(1-L)\epsilon_m/\epsilon_i$. At small $f$ these conditions can fail, and the error is then smaller than this estimate.

\section*{(g) A hafnium silicate gate film}

\textbf{Question.} A phase-separated film has HfO$_2$-rich crystallites in a SiO$_2$-rich matrix. Take the rough values $\epsilon_i=22$, $\epsilon_m=3.9$, $f=0.30$, thickness $t=4$ nm, bias 1 V and $q=0.5$. Find the permittivity, the equivalent oxide thickness (EOT) and the local fields, and assess the effect of shape.

\textbf{Solution.} With $\arccos0.5=1.0472$,
\[
L=\frac{1}{0.75}\left[1-\frac{0.5\times1.0472}{0.8660}\right]=0.527 .
\]
Equation (\ref{MG}) then gives
\[
\epsilon=3.9+\frac{0.30\times3.9\times18.1}{3.9+0.70\times0.527\times18.1}=5.90 .
\]
The EOT is $3.9t/\epsilon=2.64$ nm, and the capacitance is $1.31\ \mu$F/cm$^2$.

The mean field is 2.50 MV/cm. Since $K=0.290$, the mean matrix field is $2.50/(0.30K+0.70)=3.18$ MV/cm, while the crystallites carry 0.92 MV/cm. At a pole the normal displacement is continuous, so the adjacent matrix field is $(\epsilon_i/\epsilon_m)\times0.92=5.20$ MV/cm.

With composition and thickness fixed, shape alone changes the result:
\begin{center}
\begin{tabular}{lccc}
shape & $L$ & $\epsilon$ & EOT (nm)\\
layers & 1 & 5.18 & 3.01\\
$q=0.1$ & 0.861 & 5.33 & 2.93\\
$q=0.5$ & 0.527 & 5.90 & 2.64\\
sphere & 0.333 & 6.51 & 2.40\\
$q=2$ & 0.174 & 7.37 & 2.12\\
$q=10$ & 0.020 & 8.99 & 1.73\\
columns & 0 & 9.33 & 1.67
\end{tabular}
\end{center}
A spherical cavity, $L'=1/3$, would instead give 4.95 for layers and 14.03 for columns, missing both limits.

The intermediate values were compared with numerical field solutions for a body-centred lattice stretched by the ratio $q$, at the same permittivities and $f\approx0.30$. The solved permittivities for $q=0.5$, 1 and 2 are 5.92, 6.53 and 7.58. They exceed the formula by 0.35, 0.30 and 2.8 per cent. The two small excesses are mostly grid error: for $q=0.5$, halving the grid resolution changes the solution by about 0.4 per cent, and refining it lowers the values for $q=0.5$ and 1 to about 5.90 and 6.51, within 0.1 per cent of the formula. The excess at $q=2$ is uncertain by a few tenths of a per cent, but it is resolved and comes mainly from the lattice arrangement. For this lattice the average of $k_z^2/k^2$ in (\ref{weak}), weighted by $|\chi_{\mathbf k}|^2$, is 0.147 instead of $L=0.174$. Using 0.147 in place of $L$ in (\ref{MG}) gives about 7.6.

\section*{(h) What the real film changes}

\textbf{Question.} Which neglected effects matter for this example?

\textbf{Solution.} The formula describes a medium many inclusions thick. In a 4 nm film there may be room for one layer. A field solution for one centred layer in a square array, with the same $f$ and $q$, has crystallites 3.32 nm high and 6.64 nm wide. Its permittivity is 6.27 on the grid used and about 6.25 on refining the grid, some 6 per cent above the Maxwell Garnett value. The plates act as mirrors, so this layer has the same permittivity as an infinite simple cubic lattice stretched by the ratio $q$. The excess therefore reflects the arrangement of the crystallites, not the thinness of the film in itself. Only 0.34 nm of oxide separates each pole from its plate, and the oxide field at the plate above the crystallite's centre is 8.2 MV/cm on the grid used, rising to about 8.3 MV/cm on finer grids. This is much larger than the isolated-pole estimate and approaches a rough bulk-oxide breakdown field of 10 MV/cm. The gap is only about as wide as the distance between neighbouring silicon atoms in the oxide, so the continuum field and the bulk breakdown value are both rough guides there. A safe average field does not establish a safe local field.

Tunnelling was estimated along straight vertical lines in this one-layer film, using its solved potential. The exponent is $W=2\int\kappa\,dz$, with $\kappa=\sqrt{2m(U-\mathcal E)}/\hbar$, where $U-\mathcal E$ is the local barrier height above the electron energy. Rough zero-bias barriers are 3.1 eV in the matrix and 1.5 eV in the crystallite, with masses $0.42m_e$ and $0.17m_e$. The line through a crystallite's centre gives $W\approx21$; a line through matrix alone gives $W\approx43$. Multiplying the charge per area, $1.31\ \mu$C/cm$^2$, by a rough attempt rate of $4.8\times10^{13}$ s$^{-1}$ and by $e^{-W}$ gives current scales of a few times $10^{-2}$ A/cm$^2$ for the first path and about $2\times10^{-11}$ A/cm$^2$ for the second. These are orders of magnitude for each path, not area-averaged currents. In this estimate the crystallites control the direct tunnelling, a property that $\epsilon$ does not reveal. Conduction through defects, which can dominate in real films, is not included.

Beside a real device, the permittivities are of typical size, but the film is thick for a scaled logic transistor, whose total EOT is roughly 1 nm. The permittivity of the crystallites also depends on their crystal phase: changing $\epsilon_i$ to 18 or 30 moves $\epsilon$ to 5.71 or 6.16. Of the corrections considered in this part, the largest to the EOT comes from outside the composite. If the added layers are treated as capacitors in series with the film, an assumed 0.5 nm interfacial oxide adds 0.50 nm, and carriers centred about 1 nm deep in silicon of permittivity 11.7 add $3.9\times1/11.7=0.33$ nm. The series total, usually called the capacitance equivalent thickness because it includes the carrier depth, is 3.48 nm, about 32 per cent above the film's own 2.64 nm. The series rule assumes that the potential is uniform over each interface. For the one-layer film, a field solution that includes the oxide and treats the carrier depth as 1 nm of silicon dielectric gives an addition of 0.88 nm instead of 0.83 nm. These layers also share the bias: if 1 V is applied to the whole stack, only about 0.75 V falls across the film on average, about 0.65 V along a crystallite's axis and 0.80 V between crystallites. The local fields and currents above are for 1 V across the film itself. The numerical output gives the remaining values.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough typical values)
matrix em = 3.9, inclusion ei = 22.0, fraction f = 0.30
film thickness = 4.0 nm, bias = 1.0 V, c/a = 0.5
DEPOLARISATION FACTOR: closed form, surface charge
c/a = 0.5: 0.527200, 0.527200
c/a = 1.0: 0.333333, 0.333333
c/a = 2.0: 0.173564, 0.173564
SHAPE TABLE: c/a, L, permittivity, EOT in nm
layers  L = 1        5.1780  3.013
  0.01  0.984490  5.1934  3.004
  0.10  0.860804  5.3303  2.927
  0.50  0.527200  5.9017  2.643
  1.00  0.333333  6.5069  2.397
  2.00  0.173564  7.3722  2.116
 10.00  0.020286  8.9943  1.734
100.00  0.000430  9.3224  1.673
columns L = 0        9.3300  1.672
CAPACITOR NETWORK: solved, formula at the same filling
layers, filling 0.29688: 5.160417, 5.160417
columns, filling 0.30005: 9.330884, 9.330884
BODY-CENTRED LATTICE: c/a, solved, departure from formula in %
0.5: 5.922, +0.35 %
1.0: 6.527, +0.30 %
2.0: 7.581, +2.83 %
same lattice, c/a = 0.5, coarser grid: 5.943
spherical cavity, L = 1: 4.949
spherical cavity, L = 0: 14.033
MAIN CASE c/a = 0.5
field ratio inside/matrix K = 0.2901
permittivity = 5.9017, EOT = 2.643 nm
capacitance = 1.306 uF/cm2
mean field = 2.50 MV/cm
mean matrix field = 3.18 MV/cm
field inside inclusion = 0.92 MV/cm
matrix field at the pole (formula) = 5.20 MV/cm
NEGLECTED EFFECTS
one-layer film: crystallite 3.32 nm high, 6.64 nm wide
one-layer film: permittivity = 6.269 (+6.2 %)
oxide field at plate above crystallite = 8.22 MV/cm
rough oxide breakdown field = 10 MV/cm
barriers 3.1, 1.5 eV; masses 0.42, 0.17 m_e (matrix, inclusion)
WKB exponent: crystallite 20.9, matrix 42.8
attempt energy = 0.2 eV, rate = 4.8e+13 1/s
leakage scale: crystallite 5e-02, matrix 2e-11 A/cm2
permittivity if ei = 18: 5.712
permittivity if ei = 30: 6.157
carriers 1.0 nm deep in silicon (k = 11.7): EOT +0.33 nm
interfacial oxide: EOT +0.50 nm; total EOT = 3.48 nm
\end{verbatim}
